# How large lmax must be in LAPW: plane-wave matching at the sphere: a numerical check

```python
"""
Result under test: an LAPW basis function (plane wave exp(iK.r) outside a sphere
of radius R, radial functions matched in value and slope for l <= L inside) has
the mean-square jump on the sphere
    delta^2 = sum_{l>L} (2l+1) j_l(x)^2,   x = K R,
which is of order one for L well below x and collapses for L well above x.
Symbols: j_l spherical Bessel function, L = lmax, kappa = wavenumber of the
radial solution in a uniform inner potential, u_dot = energy derivative of u.
Hartree atomic units; jumps are relative to the unit modulus of the plane wave.
"""
import numpy as np
from scipy.special import spherical_jn, eval_legendre, airy
from scipy.integrate import quad
from scipy.optimize import brentq


def tail(L, x, derivative=False):
    """Sum over l > L of (2l+1) j_l^2, or of (2l+1) (j_l')^2."""
    l = np.arange(L + 1, max(L, int(x)) + 101)
    return np.sum((2*l + 1) * spherical_jn(l, x, derivative=derivative)**2)


def radial_pair(l, r, kappa):
    """u, u_dot and their r-derivatives for a uniform inner potential."""
    z = kappa * r
    j = spherical_jn(l, z)
    dj = spherical_jn(l, z, derivative=True)
    ddj = -2*dj/z - (1 - l*(l + 1)/z**2) * j
    return j, r*dj/kappa, kappa*dj, dj/kappa + r*ddj


def matching_coefficients(L, K, R, kappa):
    coefficients = []
    for l in range(L + 1):
        u, ud, du, dud = radial_pair(l, R, kappa)
        scale = u
        matrix = np.array([[u, ud], [du, dud]]) / scale
        target = [spherical_jn(l, K*R), K*spherical_jn(l, K*R, derivative=True)]
        coefficients.append(np.linalg.solve(matrix, target) / scale)
    return coefficients


def inner_function(r, cosine, coefficients, kappa):
    total = np.zeros_like(cosine, dtype=complex)
    for l, (a, b) in enumerate(coefficients):
        u, ud, _, _ = radial_pair(l, r, kappa)
        total += (2*l + 1) * 1j**l * (a*u + b*ud) * eval_legendre(l, cosine)
    return total


def airy_tail(t, x):
    ai, aip, _, _ = airy(t)
    return np.pi * (2/x)**(1/3) * (aip**2 - t*ai**2)


def smallest_lmax(x, tolerance):
    L = 0
    while np.sqrt(tail(L, x)) > tolerance:
        L += 1
    return L


R, K = 2.0, 4.0
x = K * R
nodes, weights = np.polynomial.legendre.leggauss(80)
dense = np.linspace(-1, 1, 2001)
kappas = (1.0, 2.5)
h = 1e-3

print(f"sphere radius R = {R:.1f} bohr")
print(f"plane-wave number K = Kmax = {K:.1f} bohr^-1")
print(f"kinetic energy K^2/2 = {K*K/2:.1f} hartree")
print(f"x = R*Kmax = {x:.1f}")
print(f"inner wavenumbers tried: {kappas[0]:.1f} and {kappas[1]:.1f} bohr^-1")

# Solvability of the matching: Wronskian against the norm integral
for kappa in kappas:
    for l in (0, 2, 6):
        u, ud, du, dud = radial_pair(l, R, kappa)
        norm = quad(lambda r: (r*spherical_jn(l, kappa*r))**2, 0, R,
                    epsabs=0, epsrel=1e-10)[0]
        assert abs(R**2*(u*dud - du*ud) / (-2*norm) - 1) < 1e-7

# Measured jumps of the explicitly constructed basis function
print("lmax | rms jump | largest jump | rms slope jump/K | classical rms")
for L in (0, 2, 4, 6, 7, 8, 9, 10, 11, 12, 14, 16):
    for kappa in kappas:
        c = matching_coefficients(L, K, R, kappa)
        jump = np.exp(1j*x*nodes) - inner_function(R, nodes, c, kappa)
        rms = np.sqrt(0.5*np.sum(weights*abs(jump)**2))
        f = [inner_function(R + n*h, nodes, c, kappa) for n in (-2, -1, 1, 2)]
        inner_slope = (f[0] - 8*f[1] + 8*f[2] - f[3]) / (12*h)
        slope_jump = 1j*K*nodes*np.exp(1j*x*nodes) - inner_slope
        slope = np.sqrt(0.5*np.sum(weights*abs(slope_jump)**2)) / K
        assert abs(rms - np.sqrt(tail(L, x))) < 1e-8
        assert abs(slope - np.sqrt(tail(L, x, True))) < 1e-6
    largest = np.max(abs(np.exp(1j*x*dense)
                         - inner_function(R, dense, c, kappa)))
    classical = max(0.0, 1 - ((L + 1)/x)**2)**0.25
    print(f"{L:4d} | {rms:.5f} | {largest:.5f} | {slope:.5f} | {classical:.3f}")

# Complete sums and mean squared angular momentum of the surface function
l = np.arange(0, 100)
w = (2*l + 1) * spherical_jn(l, x)**2
mean_l2 = np.sum(w*l*(l + 1))
gradient2 = 0.5*np.sum(weights * x**2 * (1 - nodes**2))
assert abs(np.sum(w) - 1) < 1e-12
assert abs(tail(-1, x, True) - 1/3) < 1e-12
assert abs(mean_l2 - gradient2) < 1e-9 and abs(mean_l2 - 2*x*x/3) < 1e-9
print(f"mean of l(l+1) on the sphere = {mean_l2:.4f}")

# Classical distribution below the threshold, tested at large x
assert abs(tail(99, 200.0) - np.sqrt(1 - 0.5**2)) < 0.01
print(f"x=200, lmax=99: delta^2 exact {tail(99, 200.0):.4f}, "
      f"classical {np.sqrt(1 - 0.5**2):.4f}")

# Bound on the ratio of successive Bessel functions beyond the threshold
for order in range(8, 31):
    b = (2*order + 1) / (2*x)
    bound = b - np.sqrt(b*b - 1)
    ratio = spherical_jn(order, x) / spherical_jn(order - 1, x)
    assert 0 < ratio < bound
    if order in (9, 12, 16):
        print(f"j_{order}/j_{order-1} at x=8: {ratio:.4f}, bound {bound:.4f}")

# Growth of the jump with K, from the telescoped derivative
for L, y in ((3, 8.0), (8, 4.0), (8, 8.0), (10, 8.0)):
    integral = quad(lambda s: 2*(L + 1)*spherical_jn(L, s)
                    * spherical_jn(L + 1, s), 0, y, epsabs=1e-13)[0]
    assert abs(integral - tail(L, y)) < 1e-10
scan = [tail(8, y) for y in np.linspace(0.5, 8, 60)]
assert np.all(np.diff(scan) > 0)
for fraction in (0.5, 0.75, 1.0):
    print(f"lmax=8, K={fraction*K:.1f} bohr^-1: "
          f"rms jump {np.sqrt(tail(8, fraction*x)):.6f}")

for tolerance in (0.1, 0.01, 0.001):
    print(f"x=8: smallest lmax with rms jump <= {tolerance:g}: "
          f"{smallest_lmax(x, tolerance)}")

# Airy form at the edge: integral identity, then accuracy improving as x^(-2/3)
numeric = quad(lambda s: airy(s)[0]**2, 0.5, 12)[0]
assert abs(numeric - (airy(0.5)[1]**2 - 0.5*airy(0.5)[0]**2)) < 1e-9
for y in (8, 64, 512):
    estimate = airy_tail((2/y)**(1/3), y)
    assert abs(estimate/tail(y, y) - 1) < 0.6*y**(-2/3)

print("x | rms jump at lmax=x | Airy | lmax for 1% | Airy lmax | Airy t"
      " | (lmax-x)/x^(1/3)")
for y in (4, 8, 16, 32, 64, 128):
    exact_edge = np.sqrt(tail(y, y))
    airy_edge = np.sqrt(airy_tail((2/y)**(1/3), y))
    needed = smallest_lmax(y, 0.01)
    t = brentq(lambda s: airy_tail(s, y) - 1e-4, 0, 5)
    predicted = y - 1 + t*(y/2)**(1/3)
    # an integer lmax lies up to one above the real root; 0.6 allows for
    # the finite-x error of the leading Airy form
    assert -0.6 < needed - predicted < 1.6
    print(f"{y:3d} | {exact_edge:.4f} | {airy_edge:.4f} | {needed:3d} | "
          f"{predicted:.2f} | {t:.3f} | {(needed - y)/y**(1/3):.2f}")

print("no test failed")
```

Running it gives:

```
sphere radius R = 2.0 bohr
plane-wave number K = Kmax = 4.0 bohr^-1
kinetic energy K^2/2 = 8.0 hartree
x = R*Kmax = 8.0
inner wavenumbers tried: 1.0 and 2.5 bohr^-1
lmax | rms jump | largest jump | rms slope jump/K | classical rms
   0 | 0.99232 | 1.12367 | 0.57637 | 0.996
   2 | 0.95898 | 1.21201 | 0.51381 | 0.963
   4 | 0.91727 | 1.18420 | 0.34334 | 0.884
   6 | 0.60037 | 1.56759 | 0.23849 | 0.696
   7 | 0.36904 | 1.15234 | 0.20642 | 0.000
   8 | 0.19397 | 0.68635 | 0.14079 | 0.000
   9 | 0.08907 | 0.34665 | 0.07904 | 0.000
  10 | 0.03634 | 0.15274 | 0.03792 | 0.000
  11 | 0.01335 | 0.05987 | 0.01596 | 0.000
  12 | 0.00447 | 0.02117 | 0.00600 | 0.000
  14 | 0.00039 | 0.00203 | 0.00064 | 0.000
  16 | 0.00003 | 0.00014 | 0.00005 | 0.000
mean of l(l+1) on the sphere = 42.6667
x=200, lmax=99: delta^2 exact 0.8655, classical 0.8660
j_9/j_8 at x=8: 0.5192, bound 0.5471
j_12/j_11 at x=8: 0.3572, bound 0.3619
j_16/j_15 at x=8: 0.2575, bound 0.2586
lmax=8, K=2.0 bohr^-1: rms jump 0.001211
lmax=8, K=3.0 bohr^-1: rms jump 0.029041
lmax=8, K=4.0 bohr^-1: rms jump 0.193972
x=8: smallest lmax with rms jump <= 0.1: 9
x=8: smallest lmax with rms jump <= 0.01: 12
x=8: smallest lmax with rms jump <= 0.001: 14
x | rms jump at lmax=x | Airy | lmax for 1% | Airy lmax | Airy t | (lmax-x)/x^(1/3)
  4 | 0.1840 | 0.1719 |   7 | 6.35 | 2.661 | 1.89
  8 | 0.1940 | 0.1866 |  12 | 11.12 | 2.596 | 2.00
 16 | 0.1974 | 0.1931 |  21 | 20.06 | 2.531 | 1.98
 32 | 0.1953 | 0.1930 |  38 | 37.21 | 2.464 | 1.89
 64 | 0.1890 | 0.1878 |  71 | 70.61 | 2.397 | 1.75
128 | 0.1798 | 0.1791 | 137 | 136.32 | 2.330 | 1.79
no test failed
```
